# The Madelung potential in MgO and the binding of the oxide ion

## Problem

Magnesium oxide has the rock-salt structure with a lattice constant of about 0.42 nm. For the calculation, set $a=0.421$ nm. Take the ions to be Mg$^{2+}$ and O$^{2-}$ with their full formal charges.

(a) What electrostatic potential do all the other ions produce at an oxygen nucleus?

(b) An oxide ion is not a point. Over what region may the value at the nucleus be used for its electrons?

(c) Is O$^{2-}$ bound in vacuum, and is it bound in the crystal? By how much?

(d) The extra electron comes from magnesium. Does the whole transfer pay?

**Conventions.** The elementary charge is $e>0$, and the potential is zero far from the crystal. An electron at potential $V$ has energy $-eV$, so a positive potential attracts it. Lengths are in nm, potentials in V and energies in eV. With $k=e/4\pi\varepsilon_0=1.4400$ V nm, a charge $qe$ at distance $R$ gives the potential $kq/R$.

## (a) The potential at the nucleus

Put an oxygen nucleus at the origin. The other ions sit at $d(n_1,n_2,n_3)$ with integer $n_i$, where $d=a/2=0.2105$ nm is the Mg–O distance. Sites with odd $n_1+n_2+n_3$ hold Mg$^{2+}$ and those with an even sum hold O$^{2-}$. Hence

$$V=\frac{2k}{d}\,M,\qquad M=\sum_{(n_1,n_2,n_3)\neq 0}\frac{-(-1)^{n_1+n_2+n_3}}{\sqrt{n_1^2+n_2^2+n_3^2}} .$$

The factor 2 is the ionic charge, and the minus sign makes the nearest neighbours count as positive. The number $M$ is the Madelung constant.

The value of this sum depends on the order of summation, so the order must suit a crystal without surface charge. We add the ions in cubes centred on the origin and count an ion on a face as one half, on an edge as one quarter and at a corner as one eighth. Each cube, central ion included, is then neutral. The smallest cube gives

$$M\approx\frac{6}{2}-\frac{12}{4\sqrt2}+\frac{8}{8\sqrt3}=3-2.121+0.577=1.456 .$$

Larger cubes converge to $M=1.74756$. Therefore

$$V=\frac{2\times1.74756\times1.4400\ \text{V nm}}{0.2105\ \text{nm}}=23.91\ \text{V}\approx 24\ \text{V}.$$

The potential is proportional to the ionic charge and inversely proportional to $d$. At a magnesium nucleus it has the opposite sign, because exchanging the two kinds of ion reverses every charge.

## (b) From a point to an ion

Consider the average potential over a sphere of radius $r$ around the oxygen nucleus. For one charge $q$ at distance $R$ from the centre, let $u$ be the cosine of the angle between the two directions. Then

$$\bar V_q(r)=\frac12\int_{-1}^{1}\frac{kq\,du}{\sqrt{r^2+R^2-2rRu}}
=\frac{kq}{2rR}\Big[(r+R)-|r-R|\Big].$$

The bracket is $2r$ if $r<R$ and $2R$ if $r>R$, so

$$\bar V_q(r)=\frac{kq}{\max(r,R)} .$$

A charge outside the sphere contributes the same average as at the centre. No neighbour lies closer than $d$, so $\bar V(r)=V$ for all $r<d$.

Between the first shell at $d$ and the second at $\sqrt2\,d=0.2977$ nm, the six Mg$^{2+}$ ions lie inside the sphere. Their total charge is $+12$, and their contribution changes from $12k/d$ to $12k/r$:

$$\bar V(r)=V-12k\left(\frac1d-\frac1r\right),\qquad d<r<\sqrt2\,d .$$

At $r=1.2\,d$ this gives 10.23 V, less than half the central value. The average vanishes at the radius $r_0$ for which

$$\frac1{r_0}=\frac1d-\frac{V}{12k}=\frac1d\left(1-\frac M6\right),\qquad r_0=\frac{d}{1-M/6}=0.2970\ \text{nm},$$

where $V=2Mk/d$ was inserted. Direct lattice sums averaged over spheres of radius $0.7\,d$ and $1.2\,d$ agree with these formulas to within 0.03 V.

For an electron, the site is thus a well about 24 eV deep, flat out to $d$, with a wall that ends at $r_0$. Beyond the second shell the average rises again, since twelve O$^{2-}$ ions have brought the enclosed charge from $+12$ to $-12$. That region belongs to other sites. To treat one ion, we set the potential to zero beyond $r_0$. This cut is a modelling choice.

The potential itself is not constant inside $d$. At 0.1 nm from the nucleus it is 26.68 V towards a magnesium ion and 22.54 V along [111]. Why may the average be used? Inversion symmetry removes the terms of odd angular order. Cubic symmetry removes order 2, because a cubic second-rank tensor is a multiple of the identity and has no traceless part. The first angular term is therefore of order 4. A density built from s and p orbitals contains only orders 0, 1 and 2, so in a mean-field description with such orbitals the order-4 term does not change the energy to first order. In second order it mixes f character into the p orbitals, and this is not small: with f and g functions in the basis, the angular terms of the point-ion potential raise the removal energy $I$ of part (c) by about 2 eV. In the real crystal the filled shells of Mg$^{2+}$ repel the electrons in just the directions that these terms favour. Both effects are left out here, and all energies below refer to the spherical well.

**Consequence for the ion.** Suppose that all $N$ electrons lie within $d$. The nucleus has charge $8e$, so the ion's energy in the crystal is

$$E(N)=E_{\rm int}(N)+8eV-NeV ,$$

where $E_{\rm int}$ is the internal energy of the ion in the shape it takes there. O$^-$ has $N=9$ and O$^{2-}$ has $N=10$. The energy needed to remove one electron from O$^{2-}$, with the neighbours frozen, is

$$I=E(9)-E(10)=eV-\big[E_{\rm int}(10)-E_{\rm int}(9)\big]\equiv eV-C .$$

The nuclear term cancels. The cost $C$ is mainly the repulsion that the last electron meets on an ion that is already negative. If some density leaks beyond $d$, we keep $C=eV-I$ as a definition, and $C$ then also contains the potential energy lost by leakage.

A potential equal to $V$ everywhere would add nothing to the binding found in vacuum, because the removed electron would keep the energy $-eV$ wherever it went. To strengthen the binding, the potential must be high at the ion and lower outside, which is what the crystal provides.

## (c) The ion in vacuum and in the crystal

The cost $C$ needs a many-electron calculation. The energies below come from coupled-cluster theory, CCSD(T), in the Gaussian basis aug-cc-pVDZ with the 1s electrons uncorrelated. This level leaves out relativity, higher excitations and the effect of a larger basis. Where stated, unrestricted Hartree–Fock (UHF), a mean-field method, is used instead.

**Vacuum.** The first extra electron is bound: O$^-$ lies 1.19 eV below O (1.33 eV in the larger basis aug-cc-pVTZ; the measured value is 1.46 eV). The second is not. Closed-shell O$^{2-}$ comes out 6.74 eV above O$^-$. This number is not a property of a stable free ion, since the finite basis itself holds the electron near the nucleus.

Suppose instead that the electron may spread over a length $L$. Its repulsion from O$^-$ is of order $ke/L$ and its kinetic energy of order $\hbar^2/m_{\rm e}L^2$. Both vanish as $L$ grows, so the energy can come as close as desired to that of O$^-$ plus a free electron. To see this numerically, we add s functions $e^{-\alpha r^2}$ with ever smaller $\alpha$ and put the extra electron there, in a triplet state. With 2, 4 and 6 added functions, the UHF energy lies 2.31, 0.51 and 0.12 eV above O$^-$. Each step divides the smallest $\alpha$ by 16 and so multiplies the available length, $\alpha^{-1/2}$, by 4. The energy falls by factors of 4.5 and about 4.3, close to the factor 4 of a $1/L$ repulsion. The electron is leaving. This is numerical evidence that the ion is unbound, not a proof.

**Crystal.** Now each electron also has the energy $-e\bar V(r)$ in the well of part (b). The basis needs additional s and p functions to describe the ion's tail near the wall; they lower the UHF energy of O$^{2-}$ by 0.53 eV. Still more diffuse functions lower it by only a further 0.03 eV, so no further room for escape is needed. Whether the electron is bound is decided by the sign of $I$, which compares O$^{2-}$ with O$^-$ plus an electron at rest outside the well, where the potential is zero. The result is

$$I=13.78\ \text{eV},\qquad C=23.91-13.78=10.13\ \text{eV}.$$

Second-order perturbation theory (MP2) indicates that the larger basis aug-cc-pVTZ would raise $I$ by 0.26 eV and aug-cc-pVQZ by about 0.5 eV, so the tenths are not converged. A fair reading is $I\approx14$ eV and $C\approx10$ eV for the spherical well.

**Why is $C$ larger than the 6.74 eV found in vacuum?** Part of the difference is leakage. In UHF, 0.164 electrons of O$^{2-}$ lie outside $d$, against 0.044 for O$^-$. The extra electron therefore gains 22.57 eV from the well instead of 23.91 eV, a loss of 1.34 eV. Subtracting this from $C$ leaves about 8.8 eV, a rough figure because it combines two levels of theory. This remainder is the internal energy of O$^{2-}$ minus that of O$^-$, each in the shape it takes in the well. That it exceeds 6.74 eV is consistent with squeezing of O$^{2-}$, because a shape imposed by the wall cannot have a lower internal energy than the best closed-shell shape in the same basis. The internal energy of O$^-$ also rises, which reduces the difference, but O$^-$ reaches the wall less and changes less: in UHF, with the basis used in the well, the internal energy rises by 0.3 eV for O$^-$ and by 2.7 eV for O$^{2-}$. The two bases differ here, so the comparison is qualitative.

**A second case: weaker charges.** Electrons are partly shared in a real oxide. Let the ionic charges be $\pm1.7$, an illustrative value, with $d$ held fixed. Then $V=0.85\times23.91=20.32$ V, and a new calculation gives $I=10.46$ eV. The slope between the two cases is

$$\frac{\Delta I}{e\,\Delta V}=\frac{13.78-10.46}{23.91-20.32}\approx0.93 .$$

With a constant $C$ and no leakage it would be 1. To see what leakage does, multiply the well by a factor $\lambda$. For a state that minimises the energy, the first-order change of the energy with $\lambda$ is the mean well energy, since the change of the state itself contributes only at second order. Hence $dI/d\lambda$ equals the well energy gained by the extra electron. At full charge the UHF gain predicts a slope of $22.57/23.91=0.94$, close to the value found.

## Table of cases

| Case | $V$ (V) | $I$ (eV) | Source of $I$ |
|---|---:|---:|---|
| Vacuum, closed shell | 0 | −6.7 | calculated, basis-dependent |
| Charges ±1.7 | 20.3 | 10.5 | calculated |
| (001) surface, charges ±2 | 23.0 | 12.9 | from slope |
| Bulk heated by 1000 K, charges ±2 | 23.6 | 13.5 | from slope |
| Bulk, charges ±2 | 23.9 | 13.8 | calculated |

A negative $I$ means that removing the electron releases energy.

For the surface row, cut the crystal so that the oxygen lies in the outermost plane of an ideal (001) face. The planes above and below a bulk site contribute equally, and one of these halves is now missing. The potential is therefore the mean of the bulk value and the value from a single plane, which is 23.01 V. The loss is only 0.90 V because each (001) plane is neutral and its field dies away quickly. Using the slope, $I\approx13.78-0.93\times0.90\approx12.9$ eV. This counts only the change of potential at the nucleus. The electric field and the lower symmetry at the surface are left out, so the tenths in 12.9 eV are uncertain.

For the heated crystal, a rough linear expansion of $13\times10^{-6}$ K$^{-1}$ lengthens $d$ by 1.3 % and lowers $V$ to $23.91/1.013=23.60$ V. The slope was found at fixed $d$, so its use here neglects the widening of the well, which offsets part of the loss. The value 13.5 eV therefore overstates the effect of heating: MP2 in the widened well lowers $I$ by only about 0.15 eV, to about 13.6 eV.

The table also suggests where binding would fail. With $C$ fixed at its full-charge value, $I$ vanishes at $V\approx10$ V. A straight line through the two calculated crystal cases gives about 9 V. Both are extrapolations far below the cases calculated, so they fix no more than the order of magnitude.

## (d) Does the transfer from magnesium pay?

The quantity $I$ compares O$^{2-}$ with O$^-$ in a crystal whose other ions keep their charges. Forming the oxide is a different process, in which every magnesium gives up an electron and all the charges grow together.

Let the charges be $\pm q$. The potential is then $+qMk/d$ at oxygen and $-qMk/d$ at magnesium. Moving a further electronic charge $e\,dq$ from each magnesium to an oxygen lowers the energy per ion pair by $e\,dq$ times the potential difference:

$$dG=e\left[\frac{qMk}{d}-\left(-\frac{qMk}{d}\right)\right]dq=\frac{2qMke}{d}\,dq .$$

From Mg$^+$O$^-$ to Mg$^{2+}$O$^{2-}$ at fixed $d$, the gain is

$$G=\int_1^2\frac{2qMke}{d}\,dq=\frac{Mke}{d}\,(4-1)=\frac{3Mke}{d}=35.86\ \text{eV}.$$

Since $V=2Mk/d$ at full charge, $G=\tfrac32\,eV$. It exceeds $eV$ because the electron also leaves a site of negative potential. It is less than $2eV$, the full potential difference in the finished crystal, because the potentials are still growing during the transfer.

Two costs stand against this gain. Removing the second electron from free magnesium takes $I_2=14.87$ eV, calculated with MP2 in the basis def2-TZVPP (14.96 eV in def2-QZVPP; the measured value is 15.04 eV). Placing it on O$^-$ costs about $C=10.13$ eV. This value takes O$^-$ in the shape it has in the full-charge well, whereas in Mg$^+$O$^-$ the well is only half as deep; allowing for this raises the cost by about 0.35 eV (MP2). The balance per pair is

$$35.86-14.87-10.13=10.86\ \text{eV}>0 .$$

The doubly charged lattice wins by roughly 11 eV. Neither magnesium nor oxygen favours this transfer as a free ion; the electrostatic energy of the lattice pays for both.

The gain falls as $1/d$. If $C$ and $I_2$ are held constant, the balance vanishes at

$$d^*=\frac{3Mke}{I_2+C}=0.302\ \text{nm},$$

about 1.4 times the actual spacing. Pulled apart far enough, the model crystal would prefer single charges. The crossover lies further out than $d^*$, because the well widens with $d$ and squeezes O$^{2-}$ less, so that $C$ falls: MP2, shifted to match $C$ at the actual spacing, gives $C\approx6.9$ eV at 0.302 nm and a crossover near 0.36 nm. The estimate ignores short-range repulsion, treats Mg$^+$ as a point ion although it keeps an outer 3s electron, and compares the two lattices at the same spacing. It supports the sign of the balance better than its size.

## The model beside real MgO

The spacing used is close to that of real MgO. The formal charges are the ideal limit, and sharing of electrons weakens the electrostatic part of the binding (covalent bonding itself is not in the model): in the illustrative case above, going from 2 to 1.7 lowers $I$ by 3.3 eV.

Two further effects lower the energy needed to take an electron out of the solid. First, the electrons of the surrounding ions respond to the positive hole left behind. Model the surroundings as a medium of optical permittivity $\varepsilon\approx3$ (rough) outside a sphere of radius $d$. Charging the sphere to $e$ costs $ke/2d$ in vacuum and $ke/2\varepsilon d$ in the medium, so the lowering is

$$\frac{ke}{2d}\left(1-\frac1\varepsilon\right)=\frac{1.4400}{0.4210}\times\frac23\approx2.3\ \text{eV}.$$

A sphere only one ionic spacing in radius stretches the idea of a continuous medium, so this is an order of magnitude. Second, the hole can move from oxygen to oxygen, which spreads the levels into a band. Removal from the top of the band is easier by about half its width, taken here as a rough 2.5 eV. Starting from the case with charges $\pm1.7$,

$$10.46-2.28-2.5\approx5.7\ \text{eV}.$$

The electron remains bound after all three reductions. The remaining figure is a check on the sign and should not be read as a predicted photoemission threshold, since the three corrections are rough and are simply added.

An applied field matters much less. At 10 MV/cm, which is 1 V/nm, the potential changes by 0.21 V over one Mg–O distance, about 1 % of $V$. Such a field is of the order at which insulating oxides break down; barriers about a nanometre thick can hold 1 to 2 V/nm, still only about 2 % of $V$ over one Mg–O distance. It can drive ions or electrons over longer distances, but it does not undo the binding on a single site.

The remaining digits are in the numerical output below.

## Computed values

```
UHF O2- in well, change from tail functions: -0.5263 eV
UHF O2- in well, change from more diffuse s,p: -0.0301 eV
Lattice constant a (rough): 0.421 nm
Mg-O distance d: 0.2105 nm
Coulomb constant k: 1.4400 V nm
Madelung constant M: 1.74756
Potential at oxygen V: 23.91 V
Mean potential at 1.2 d: 10.23 V
First zero of mean potential r0: 0.2970 nm
Second-shell radius: 0.2977 nm
Oxygen: CCSD(T)/aug-cc-pVDZ unless marked; well adds tail s,p
Vacuum: first electron affinity of O: 1.19 eV
Vacuum: E(O2-) - E(O-), closed shell: 6.74 eV
Vacuum UHF triplet excess, 2 diffuse s added: 2.31 eV
Vacuum UHF triplet excess, 4 diffuse s added: 0.51 eV
Vacuum UHF triplet excess, 6 diffuse s added: 0.12 eV
Well: removal energy I of O2-: 13.78 eV
MP2 change of I, aug-cc-pVDZ to aug-cc-pVTZ: 0.26 eV
Effective cost C = eV - I: 10.13 eV
UHF well-energy gain of extra electron: 22.57 eV
UHF electrons outside d, O-: 0.044
UHF electrons outside d, O2-: 0.164
Reduced ionic charge (illustrative): 1.7 e
V at reduced charge: 20.32 V
I at reduced charge: 10.46 eV
Slope dI/d(eV): 0.926
Mg+ ionisation, MP2/def2-TZVPP: 14.87 eV
Lattice gain, charges 1 to 2, per pair: 35.86 eV
Net gain per pair at fixed d: 10.86 eV
Break-even Mg-O distance: 0.302 nm
Optical permittivity (rough): 3.0
Polarisation lowering of I (Born): 2.28 eV
Valence-band half-width (rough): 2.5 eV
I left after all three reductions: 5.68 eV
Linear expansion (rough): 13.0 1e-6/K
Heating: 1000 K
V after heating: 23.60 V
V at ideal (001) surface oxygen: 23.01 V
Off-centre probe distance: 0.1 nm
V at probe, toward Mg [100]: 26.68 V
V at probe, along [111]: 22.54 V
Applied field: 10 MV/cm
Field drop over d: 0.210 V
```
